# Why tenfold steam pressure buys 140 K of cooler oxidation: verification in Python

```python
# Result under test: in steam oxidation of silicon, x^2/B + x/L = t, with B and L
# proportional to pressure, a pressure factor r offsets cooling from T1 to
#     T2 = T1 / (1 + k T1 ln(r) / E_L)   when the linear term controls growth;
# a thicker oxide permits more cooling for equal thickness in equal time.
# x: oxide thickness (nm), B: parabolic constant (nm^2/min),
# L: linear constant (nm/min), A = B/L (nm), E_B and E_L: activation energies (eV),
# s0: dissolved water at the gas surface / water consumed per volume of oxide.
# The independent road is a moving-boundary diffusion solver with stored hydroxyl.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

k = const.physical_constants["Boltzmann constant in eV/K"][0]
T1, r = 1273.0, 10.0
E_L, E_B = 2.05, 0.78
B1, L1 = 5000.0, 12.5            # rough values at T1 and 1 atm
A1 = B1 / L1
water_store = 0.03               # rough dissolved water at 1 atm, nm^-3
oxide_density = 2200.0           # rough, kg/m^3
molar_mass = 0.06008             # SiO2, kg/mol
water_used = 2 * oxide_density * const.N_A / molar_mass * 1e-27
s_one = water_store / water_used
s_ten = s_one * np.sqrt(r)       # hydroxyl storage follows sqrt(pressure)


def rate_constants(T, p):
    u = 1 / (k * T) - 1 / (k * T1)
    return p * B1 * np.exp(-E_B * u), p * L1 * np.exp(-E_L * u)


def law_time(x, B, L):
    return x**2 / B + x / L


def cooled_temperature(log_gain, energy, start=T1):
    return start / (1 + k * start * log_gain / energy)


def equal_time_temperature(x, parabolic_energy=E_B):
    w_lin = A1 / (A1 + x)

    def mismatch(u):
        return (w_lin * np.exp(E_L * u)
                + (1 - w_lin) * np.exp(parabolic_energy * u) - r)
    u = brentq(mismatch, 0.0, 2 * np.log(r) / parabolic_energy)
    return 1 / (1 / T1 + k * u)


def diffusion_growth(x_end, B, L, s0, n=40):
    """Time and final profile from diffusion in a growing oxide.

    Thickness is the independent variable. Only the first percent of
    the thickness is started from the linear-parabolic law.
    """
    y = np.linspace(0, 1, n + 1)
    dy = y[1]
    x_start = x_end / 100

    def full_profile(inner, x):
        base = 4 * inner[-1] - inner[-2]
        edge = base / (3 + 4 * dy * x * L / B)
        for _ in range(8):
            s_edge = s0 * np.sqrt(max(edge, 1e-12))
            edge = base / (3 + 4 * dy * x * L / B * (1 + s_edge))
        return np.concatenate(([1.0], inner, [edge]))

    def slope(x, state):
        c = full_profile(state[:-1], x)
        speed = L * c[-1]
        mid = np.maximum(c[1:-1], 1e-12)
        capacity = s0 / (2 * np.sqrt(mid))
        second = (c[2:] - 2 * c[1:-1] + c[:-2]) / dy**2
        first = (c[2:] - c[:-2]) / (2 * dy)
        change = B * second / (2 * x**2 * capacity * speed)
        change += y[1:-1] * first / x
        return np.concatenate((change, [1 / speed]))

    edge0 = 1 / (1 + 2 * x_start * L / B)
    initial = 1 + (edge0 - 1) * y[1:-1]
    state0 = np.concatenate((initial, [law_time(x_start, B, L)]))
    sol = solve_ivp(slope, (x_start, x_end), state0, method="BDF",
                    rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[-1, -1], y, full_profile(sol.y[:-1, -1], x_end)


# Moment identity for the delay by stored water, with storage made large.
thick, thin = 500.0, 20.0
s_big = 0.05
t_big, y, c = diffusion_growth(thick, B1, L1, s_big)
delay = t_big - law_time(thick, B1, L1)
integrand = y * s_big * np.sqrt(c)
moment = thick**2 * np.sum((integrand[1:] + integrand[:-1]) / 2) * y[1]
delay_formula = 2 * moment / B1
assert abs(delay / delay_formula - 1) < 0.01   # grid error of order dy^2

# Rate follows pressure although total dissolved water follows its root.
t_hot, _, _ = diffusion_growth(thick, B1, L1, s_one)
t_press, _, _ = diffusion_growth(thick, *rate_constants(T1, r), s_ten)
speedup = t_hot / t_press
assert abs(speedup / r - 1) < s_ten

# Linear limit: closed form against a root of the Arrhenius rate.
T2 = cooled_temperature(np.log(r), E_L)
T2_root = brentq(lambda T: rate_constants(T, r)[1] - L1, 700, T1)
assert abs(T2 - T2_root) < 1e-6
assert abs((T1 - T2) - 140) < 1
B2, L2 = rate_constants(T2, r)
assert abs(B2 / B1 - r**(1 - E_B / E_L)) < 1e-9

# Thin oxide in the diffusion solver: equal up to the parabolic share.
t_thin_hot, _, _ = diffusion_growth(thin, B1, L1, s_one)
t_thin_cool, _, _ = diffusion_growth(thin, B2, L2, s_ten)
share_thin = thin / (thin + A1)
thin_ratio = t_thin_cool / t_thin_hot
assert 1 - share_thin < thin_ratio < 1

# Thick oxide: equal-time temperature tested in the diffusion solver.
T_thick = equal_time_temperature(thick)
B3, L3 = rate_constants(T_thick, r)
t_cool, _, _ = diffusion_growth(thick, B3, L3, s_ten)
assert abs(t_cool / t_hot - 1) < s_ten
delay_share = t_cool / law_time(thick, B3, L3) - 1
assert 0 < delay_share < s_ten

# Bounds on the offset, and its growth with thickness.
T_par = cooled_temperature(np.log(r), E_B)
thicknesses = [20.0, 100.0, 500.0, 2000.0]
offsets = [T1 - equal_time_temperature(x) for x in thicknesses]
assert all(b > a for a, b in zip(offsets, offsets[1:]))
for x, offset in zip(thicknesses, offsets):
    mean_energy = (A1 * E_L + x * E_B) / (A1 + x)
    convex = T1 - cooled_temperature(np.log(r), mean_energy)
    assert T1 - T2 < offset < convex < T1 - T_par
mean_thick = (A1 * E_L + thick * E_B) / (A1 + thick)
convex_thick = T1 - cooled_temperature(np.log(r), mean_thick)

# Dopant diffusion at equal time (rough activation energy).
E_d = 3.5
dopant = np.exp(-E_d / (k * T2)) / np.exp(-E_d / (k * T1))
assert abs(dopant / r**(-E_d / E_L) - 1) < 1e-9

# Sizes of neglected effects, all from rough scales.
stress, act_volume = 0.3e9, 0.0125e-27          # Pa, m^3
work = stress * act_volume / const.e            # eV
T_stress = brentq(lambda T: r * np.exp(-work / (k * T))
                  * rate_constants(T, 1)[1] - L1, 700, T1)
gas_a, gas_b = 0.55, 3.0e-5                      # van der Waals, SI molar
RT = const.R * T2
log_fug = (gas_b - gas_a / RT) * r * const.atm / RT
T_fug = cooled_temperature(np.log(r) + log_fug, E_L)
pressure_work = (r - 1) * const.atm * 0.03e-27 / const.e
gain_energy = k * T2 * np.log(r)
assert pressure_work < 0.01 * gain_energy


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("start temperature T1", T1, "K")
show("pressure factor r", r)
show("E_L", E_L, "eV")
show("E_B", E_B, "eV")
show("B at T1, 1 atm", B1, "nm^2/min")
show("L at T1, 1 atm", L1, "nm/min")
show("A at T1", A1, "nm")
show("kT1", k * T1, "eV")
show("T2, linear limit", T2, "K", 5)
show("offset, linear limit", T1 - T2, "K")
show("first-order offset", k * T1**2 * np.log(r) / E_L, "K")
show("linear offset from 1173 K",
     1173 - cooled_temperature(np.log(r), E_L, 1173.0), "K")
show("offset, parabolic limit", T1 - T_par, "K")
for x, offset in zip(thicknesses, offsets):
    show(f"equal-time offset at {x:.0f} nm", offset, "K")
show("convexity bound at 500 nm", convex_thick, "K")
show("equal-time T at 500 nm", T_thick, "K", 5)
show("linear time share at 500 nm", A1 / (A1 + thick), "", 3)
show("B at T2, 10 atm", B2, "nm^2/min")
show("L at T2, 10 atm", L2, "nm/min")
show("A at T2", B2 / L2, "nm")
show("B ratio, cool/hot", B2 / B1)
show("solver 20 nm time, T1, 1 atm", t_thin_hot, "min")
show("solver 20 nm time, T2, 10 atm", t_thin_cool, "min")
show("solver 500 nm time, T1, 1 atm", t_hot, "min")
show("solver 500 nm time, T1, 10 atm", t_press, "min")
show("solver 500 nm, equal-time T, 10 atm", t_cool, "min")
show("law 500 nm time, T2, 10 atm", law_time(thick, B2, L2), "min")
show("solver speedup at T1", speedup, "", 5)
show("dissolved water (rough), 1 atm", water_store, "nm^-3")
show("water used per oxide volume", water_used, "nm^-3", 3)
show("s0 at 1 atm", s_one, "", 2)
show("s0 at 10 atm", s_ten, "", 2)
show("storage delay share, 500 nm, 10 atm", delay_share, "", 2)
show("test storage s0", s_big)
show("test delay, solver", delay, "min")
show("test delay, moment formula", delay_formula, "min")
show("dopant activation (rough)", E_d, "eV")
show("dopant diffusivity ratio", dopant, "", 3)
show("dopant diffusion-length ratio", np.sqrt(dopant), "", 3)
show("oxide stress (rough)", stress / 1e9, "GPa")
show("activation volume (rough)", act_volume * 1e27, "nm^3")
show("stress work", work, "eV", 2)
show("linear offset with stress", T1 - T_stress, "K", 3)
for exponent in (0.9, 0.5):
    T_n = cooled_temperature(exponent * np.log(r), E_L)
    show(f"linear offset, exponent {exponent}", T1 - T_n, "K", 3)
for energy in (1.95, 2.15):
    T_e = cooled_temperature(np.log(r), energy)
    show(f"linear offset, E_L {energy} eV", T1 - T_e, "K", 3)
show("500 nm offset, E_B 1.17 eV",
     T1 - equal_time_temperature(thick, 1.17), "K", 3)
show("offset change, real steam", T2 - T_fug, "K", 2)
show("pressure work on 0.03 nm^3", pressure_work, "eV", 2)
show("kT2 ln r", gain_energy, "eV", 3)
print("tests ok")
```

Output:

```
start temperature T1: 1273 K
pressure factor r: 10
E_L: 2.05 eV
E_B: 0.78 eV
B at T1, 1 atm: 5000 nm^2/min
L at T1, 1 atm: 12.5 nm/min
A at T1: 400 nm
kT1: 0.1097 eV
T2, linear limit: 1133.4 K
offset, linear limit: 139.6 K
first-order offset: 156.9 K
linear offset from 1173 K: 119.6 K
offset, parabolic limit: 311.4 K
equal-time offset at 20 nm: 141.6 K
equal-time offset at 100 nm: 148.8 K
equal-time offset at 500 nm: 172.4 K
equal-time offset at 2000 nm: 209.5 K
convexity bound at 500 nm: 201.3 K
equal-time T at 500 nm: 1100.6 K
linear time share at 500 nm: 0.444
B at T2, 10 atm: 2.082e+04 nm^2/min
L at T2, 10 atm: 12.5 nm/min
A at T2: 1666 nm
B ratio, cool/hot: 4.164
solver 20 nm time, T1, 1 atm: 1.68 min
solver 20 nm time, T2, 10 atm: 1.619 min
solver 500 nm time, T1, 1 atm: 90.02 min
solver 500 nm time, T1, 10 atm: 9.008 min
solver 500 nm, equal-time T, 10 atm: 90.03 min
law 500 nm time, T2, 10 atm: 52.01 min
solver speedup at T1: 9.9942
dissolved water (rough), 1 atm: 0.03 nm^-3
water used per oxide volume: 44.1 nm^-3
s0 at 1 atm: 0.00068
s0 at 10 atm: 0.0022
storage delay share, 500 nm, 10 atm: 0.00033
test storage s0: 0.05
test delay, solver: 1.777 min
test delay, moment formula: 1.777 min
dopant activation (rough): 3.5 eV
dopant diffusivity ratio: 0.0196
dopant diffusion-length ratio: 0.14
oxide stress (rough): 0.3 GPa
activation volume (rough): 0.0125 nm^3
stress work: 0.023 eV
linear offset with stress: 127 K
linear offset, exponent 0.9: 127 K
linear offset, exponent 0.5: 73.9 K
linear offset, E_L 1.95 eV: 146 K
linear offset, E_L 2.15 eV: 134 K
500 nm offset, E_B 1.17 eV: 166 K
offset change, real steam: -0.16 K
pressure work on 0.03 nm^3: 0.00017 eV
kT2 ln r: 0.225 eV
tests ok
```
